# Mean nearest-neighbour distance of randomly distributed surface nuclei: a numerical check

```python
"""
Result under test: for point nuclei placed independently and uniformly on a
large flat surface with areal density n, the distance D from a nucleus to its
nearest neighbour has P(D > r) = exp(-pi n r^2) and mean 1/(2 sqrt(n)).
Symbols: n density (nm^-2), D nearest-neighbour distance (nm), R island
radius (nm), g radial growth per deposition cycle (nm).
Simulated nuclei and direct neighbour searches are compared with the formulas.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.spatial import cKDTree
from scipy.special import gammaln

rng = np.random.default_rng(20241)


def neighbour_distances(points, box=None):
    """Distance of every point to its nearest other point."""
    return cKDTree(points, boxsize=box).query(points, k=2)[0][:, 1]


# Example inputs (density and growth rate chosen for illustration)
density_cm2 = 1.0e12
n = density_cm2 * (constants.nano / constants.centi) ** 2
g = 0.1
diamond_lattice = 0.357
print(f"nucleus density n = {density_cm2:.1e} cm^-2 = {n:.4f} nm^-2")
print(f"radial growth per cycle g = {g:.2f} nm")

# Moments by symbolic integration of the probability density
r, ns = sp.symbols("r n", positive=True)
pdf = -sp.diff(sp.exp(-sp.pi * ns * r**2), r)
norm, first, second = [
    sp.integrate(r**k * pdf, (r, 0, sp.oo)) for k in range(3)]
assert sp.simplify(norm - 1) == 0
assert sp.simplify(first - 1 / (2 * sp.sqrt(ns))) == 0
assert sp.simplify(second - 1 / (sp.pi * ns)) == 0

mean_D = 1 / (2 * np.sqrt(n))
sd_D = np.sqrt((4 - np.pi) / (4 * np.pi * n))
median_D = np.sqrt(np.log(2) / (np.pi * n))
print(f"mean nearest-neighbour distance (formula) = {mean_D:.3f} nm")
print(f"standard deviation (formula) = {sd_D:.3f} nm")
print(f"median (formula) = {median_D:.3f} nm")
print(f"square-array spacing at same density = {1/np.sqrt(n):.3f} nm")

# Scaling with density, periodic box
L = 2000.0
for count in (10000, 40000, 160000):
    dens = count / L**2
    m = neighbour_distances(rng.uniform(0, L, (count, 2)), L).mean()
    # five standard errors of the sample mean
    assert abs(m * 2 * np.sqrt(dens) - 1) < 5 * 0.53 / np.sqrt(count)
    print(f"simulated mean at n = {dens:.4f} nm^-2: {m:.3f} nm, "
          f"times sqrt(n) = {m*np.sqrt(dens):.4f}")

# Distribution at the example density, and distances from random spots
N = int(round(n * L**2))
D_all, spot_all = [], []
for _ in range(8):
    pts = rng.uniform(0, L, (N, 2))
    tree = cKDTree(pts, boxsize=L)
    D_all.append(tree.query(pts, k=2)[0][:, 1])
    spot_all.append(tree.query(rng.uniform(0, L, (N, 2)))[0])
D_all, spot_all = np.concatenate(D_all), np.concatenate(spot_all)
assert abs(D_all.mean() - mean_D) < 0.03
assert abs(D_all.std() - sd_D) < 0.03
assert abs(np.median(D_all) - median_D) < 0.04
assert abs(spot_all.mean() - mean_D) < 0.03
print(f"simulated mean, s.d., median = {D_all.mean():.3f}, "
      f"{D_all.std():.3f}, {np.median(D_all):.3f} nm")
print(f"simulated mean, random spot to nucleus = {spot_all.mean():.3f} nm")
for radius in (2.5, 5.0, 10.0):
    law = np.exp(-np.pi * n * radius**2)
    sim = np.mean(D_all > radius)
    assert abs(sim - law) < 0.006
    print(f"P(D > {radius:.1f} nm): formula {law:.4f}, simulated {sim:.4f}")

# Small number of nuclei on a periodic unit square
few = 10
pos = rng.random((400000, few, 2))
delta = pos[:, 1:] - pos[:, :1]
delta -= np.round(delta)
few_mean = np.sqrt((delta**2).sum(axis=2).min(axis=1)).mean()
factor_sim = few_mean * 2 * np.sqrt(few)
factor = np.sqrt(few) * np.exp(gammaln(few) - gammaln(few + 0.5))
assert abs(factor_sim - factor) < 0.005
assert abs(factor - (1 + 1 / (8 * few))) < 0.001
print(f"finite-N factor, N = {few}: formula {factor:.4f}, "
      f"simulated {factor_sim:.4f}")

# Island contact and coverage, all islands born together
R_contact = mean_D / 2
cycles_contact = R_contact / g
cover_contact = 1 - np.exp(-np.pi * n * R_contact**2)
touched = 1 - np.exp(-np.pi * n * (2 * R_contact) ** 2)
R_closed = np.sqrt(np.log(100) / (np.pi * n))
assert abs(np.mean(spot_all < R_contact) - cover_contact) < 0.006
assert abs(np.mean(D_all < 2 * R_contact) - touched) < 0.006
assert abs(np.mean(spot_all < R_closed) - 0.99) < 0.003
print(f"island radius at mean first contact = {R_contact:.3f} nm")
print(f"cycles to mean first contact = {cycles_contact:.1f}")
print(f"coverage at that cycle = {100*cover_contact:.1f} %")
print(f"nuclei already touching a neighbour then = {100*touched:.1f} %")
print(f"island radius at 99 % coverage = {R_closed:.2f} nm")
print(f"cycles to 99 % coverage = {R_closed/g:.0f}")

# Neglected effect: discrete sites of the ideal, unreconstructed diamond (100) net
site = diamond_lattice / np.sqrt(2)
p = n * site**2
half = int(45 / site)
ix, iy = np.meshgrid(np.arange(-half, half + 1), np.arange(-half, half + 1))
shell = np.sort(site * np.hypot(ix, iy).ravel())[1:]
shell = shell[shell < 40]
gaps = np.diff(np.concatenate(([0.0], shell)))
lattice_mean = np.sum(gaps * (1 - p) ** np.arange(len(shell)))
assert abs(lattice_mean / mean_D - 1) < p
print(f"diamond lattice constant (rough) = {diamond_lattice:.3f} nm, "
      f"site spacing = {site:.3f} nm")
print(f"site occupation probability = {p:.2e}")
print(f"mean with discrete sites = {lattice_mean:.4f} nm "
      f"({100*(lattice_mean/mean_D-1):+.3f} %)")


# Neglected effect: no new nucleus within a minimum separation
def sequential_placement(separation):
    trial = rng.uniform(0, L, (2 * N, 2))
    pairs = cKDTree(trial, boxsize=L).query_pairs(
        separation, output_type="ndarray")
    pairs = np.sort(pairs, axis=1)
    pairs = pairs[np.argsort(pairs[:, 1], kind="stable")]
    accepted = np.ones(len(trial), dtype=bool)
    for early, late in pairs:
        if accepted[early]:
            accepted[late] = False
    kept = trial[accepted][:N]
    assert len(kept) == N
    return kept


previous = mean_D
for separation in (1.0, 3.0):
    dist = neighbour_distances(sequential_placement(separation), L)
    assert dist.min() >= separation
    assert dist.mean() > previous
    previous = dist.mean()
    print(f"mean with {separation:.0f} nm exclusion = {previous:.2f} nm "
          f"({100*(previous/mean_D-1):+.1f} %)")

# Neglected effect: half of the nuclei sit on parallel steps
step_spacing = 50.0
mixed = rng.uniform(0, L, (N, 2))
mixed[: N // 2, 0] = step_spacing * rng.integers(
    0, int(L / step_spacing), N // 2)
step_mean = neighbour_distances(mixed, L).mean()
assert step_mean < 0.9 * mean_D
print(f"mean, half on steps {step_spacing:.0f} nm apart = {step_mean:.2f} nm "
      f"({100*(step_mean/mean_D-1):+.1f} %)")

# Neglected effect: finite image without edge correction
side = 100.0
in_image = int(round(n * side**2))
image_means = np.array([
    neighbour_distances(rng.uniform(0, side, (in_image, 2))).mean()
    for _ in range(3000)])
image_mean = image_means.mean()
assert mean_D < image_mean < 1.1 * mean_D
inferred = 1 / (4 * image_mean**2)
print(f"image side = {side:.0f} nm, nuclei in image = {in_image}")
print(f"mean without edge correction = {image_mean:.2f} nm "
      f"({100*(image_mean/mean_D-1):+.1f} %)")
print(f"scatter of the mean between images = {image_means.std():.2f} nm")
print(f"density inferred from that mean, error = {100*(inferred/n-1):+.1f} %")

# Neglected effect: births spread evenly over the first cycles
birth_span = 20.0
births = rng.uniform(0, birth_span, N)
radii = g * (cycles_contact - births)
probe_dist, probe_id = tree.query(rng.uniform(0, L, (100000, 2)), k=10)
late_sim = np.mean(np.any(probe_dist < radii[probe_id], axis=1))
R_low = g * (cycles_contact - birth_span)
R_high = g * cycles_contact
mean_R2 = (R_high**3 - R_low**3) / (3 * (R_high - R_low))
late_law = 1 - np.exp(-np.pi * n * mean_R2)
assert abs(late_sim - late_law) < 0.006
print(f"births over {birth_span:.0f} cycles: mean R^2 = {mean_R2:.3f} nm^2")
print(f"coverage at {cycles_contact:.0f} cycles then: "
      f"formula {100*late_law:.1f} %, simulated {100*late_sim:.1f} %")

print("OK")
```

It prints:

```
nucleus density n = 1.0e+12 cm^-2 = 0.0100 nm^-2
radial growth per cycle g = 0.10 nm
mean nearest-neighbour distance (formula) = 5.000 nm
standard deviation (formula) = 2.614 nm
median (formula) = 4.697 nm
square-array spacing at same density = 10.000 nm
simulated mean at n = 0.0025 nm^-2: 10.003 nm, times sqrt(n) = 0.5001
simulated mean at n = 0.0100 nm^-2: 5.017 nm, times sqrt(n) = 0.5017
simulated mean at n = 0.0400 nm^-2: 2.506 nm, times sqrt(n) = 0.5011
simulated mean, s.d., median = 4.998, 2.614, 4.696 nm
simulated mean, random spot to nucleus = 4.997 nm
P(D > 2.5 nm): formula 0.8217, simulated 0.8209
P(D > 5.0 nm): formula 0.4559, simulated 0.4556
P(D > 10.0 nm): formula 0.0432, simulated 0.0432
finite-N factor, N = 10: formula 1.0126, simulated 1.0123
island radius at mean first contact = 2.500 nm
cycles to mean first contact = 25.0
coverage at that cycle = 17.8 %
nuclei already touching a neighbour then = 54.4 %
island radius at 99 % coverage = 12.11 nm
cycles to 99 % coverage = 121
diamond lattice constant (rough) = 0.357 nm, site spacing = 0.252 nm
site occupation probability = 6.37e-04
mean with discrete sites = 5.0024 nm (+0.048 %)
mean with 1 nm exclusion = 5.09 nm (+1.9 %)
mean with 3 nm exclusion = 5.73 nm (+14.7 %)
mean, half on steps 50 nm apart = 3.91 nm (-21.9 %)
image side = 100 nm, nuclei in image = 100
mean without edge correction = 5.22 nm (+4.4 %)
scatter of the mean between images = 0.29 nm
density inferred from that mean, error = -8.3 %
births over 20 cycles: mean R^2 = 2.583 nm^2
coverage at 25 cycles then: formula 7.8 %, simulated 7.9 %
OK
```
